**Talbot self-image distance tested against direct diffraction integrals**

For a field of orders 0 and ±1 at normal incidence, the intensity repeats after $z_T=(p^2/\lambda)\,[1+\sqrt{1-\lambda^2/p^2}]$, where $p$ is the grating period and $\lambda$ the wavelength. The program propagates the grating field with a Rayleigh–Sommerfeld integral that makes no use of diffraction orders. It asserts that the on-axis revival lies within 0.01 nm of the formula; the output shows 1474.700 nm for both, against 1481.481 nm from the paraxial formula. It also asserts the repetition for unequal complex first orders and the half-period shift at $z_T/2$. Computer algebra confirms the two series expansions. For a half-open binary grating, the sum over propagating orders agrees with the integral to $2.9\times10^{-4}$, and the field overlap is 0.775 at $z_T$ and 0.950 at the best nearby plane, 1442.3 nm. Explicit averages over source angle and wavelength are asserted to match the contrast formulas at 5 mrad half-angle and 2 % bandwidth.

## Verification by program

```python
"""
Result under test: behind a grating of period p, lit at normal incidence with
wavelength lam < p, a field made of diffraction orders 0, +1, -1 repeats its
intensity along the axis with the exact period
    z_T = lam / (1 - sqrt(1 - (lam/p)^2)) = (p^2/lam) (1 + sqrt(1 - (lam/p)^2)).
Symbols: k = 2 pi/lam, K = 2 pi/p, s = lam/p, c_n = sqrt(1 - n^2 s^2) is the
direction cosine of order n, a_n its complex amplitude. Lengths are in nm.
The independent road is the two-dimensional Rayleigh-Sommerfeld integral over
the grating plane, which knows nothing of diffraction orders.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.optimize import minimize_scalar
from scipy.special import erfc, j1, y1

period = 100.0
wavelength = 13.5
k = 2 * np.pi / wavelength
K = 2 * np.pi / period
s = wavelength / period


def direction_cosine(n):
    return np.sqrt(1 - (n * s) ** 2)


c1 = direction_cosine(1)
z_talbot = period**2 / wavelength * (1 + c1)
z_paraxial = 2 * period**2 / wavelength

# ---- direct diffraction integral, smooth wide window in place of infinity ----
step = 0.5
x_source = (np.arange(-28000, 28000) + 0.5) * step
window = 0.5 * erfc((np.abs(x_source) - 9000.0) / 1000.0)


def direct_field(transmission, x_points, z):
    source = transmission(x_source) * window
    values = []
    for x in x_points:
        r = np.hypot(x - x_source, z)
        hankel = j1(k * r) + 1j * y1(k * r)
        values.append(0.5j * k * step * np.sum(source * hankel * z / r))
    return np.array(values)


def cosine_grating(x):
    return 0.5 + 0.5 * np.cos(K * x)


def unequal_grating(x):
    return (0.5 + 0.3 * np.exp(1j * (K * x + 0.4))
            + 0.15 * np.exp(-1j * (K * x + 1.1)))


def binary_grating(x):
    return (np.cos(K * x) > 0).astype(float)


# revival distance found from the integral alone
search = minimize_scalar(
    lambda z: -abs(direct_field(cosine_grating, [0.0], z)[0]) ** 2,
    bounds=(1400.0, 1550.0), method="bounded", options={"xatol": 1e-6})
z_direct = search.x
assert abs(z_direct - z_talbot) < 0.01
assert abs(z_direct - z_paraxial) > 5.0

# periodicity for unequal complex first orders, and the half-period image
x_test = np.array([0.0, 13.0, 29.0, 41.0, 58.0, 77.0, 91.0])
z_start = 400.0


def direct_intensity(x_points, z):
    return np.abs(direct_field(unequal_grating, x_points, z)) ** 2


start_image = direct_intensity(x_test, z_start)
error_exact = np.max(np.abs(
    direct_intensity(x_test, z_start + z_talbot) - start_image))
error_paraxial = np.max(np.abs(
    direct_intensity(x_test, z_start + z_paraxial) - start_image))
error_half = np.max(np.abs(
    direct_intensity(x_test + period / 2, z_start + z_talbot / 2)
    - start_image))
error_half_unshifted = np.max(np.abs(
    direct_intensity(x_test, z_start + z_talbot / 2) - start_image))
assert error_exact < 1e-6 and error_half < 1e-6
assert error_paraxial > 1e-3 and error_half_unshifted > 0.1

# ---- expansions, by computer algebra ----
q = sp.symbols("q", positive=True)
order = sp.symbols("n", positive=True)
distance_series = sp.series((1 + sp.sqrt(1 - q**2)) / q**2, q, 0, 4).removeO()
assert sp.simplify(distance_series
                   - (2 / q**2 - sp.Rational(1, 2) - q**2 / 8)) == 0
cycle_ratio = (1 - sp.sqrt(1 - order**2 * q)) / (1 - sp.sqrt(1 - q))
ratio_series = sp.series(cycle_ratio, q, 0, 2).removeO()
assert sp.simplify(ratio_series
                   - order**2 * (1 + (order**2 - 1) * q / 4)) == 0

# ---- half-open binary grating: all propagating orders ----
highest_order = int(np.floor(period / wavelength))
orders = np.arange(-highest_order, highest_order + 1)
amplitudes = 0.5 * np.sinc(orders / 2)
cosines = direction_cosine(orders)
order_sum = np.array([
    np.sum(amplitudes * np.exp(1j * (orders * K * x + k * cosines * z_talbot)))
    for x in x_test])
binary_direct = direct_field(binary_grating, x_test, z_talbot)
binary_error = np.max(np.abs(order_sum - binary_direct))
# midpoint sampling of the sharp edges limits the agreement to a few 1e-4
assert binary_error < 1e-3


def binary_overlap(z):
    weights = amplitudes**2
    return abs(np.sum(weights * np.exp(1j * k * cosines * z))
               / np.sum(weights)) ** 2


z_scan = np.arange(1300.0, 1600.0, 0.05)
overlap_scan = np.array([binary_overlap(z) for z in z_scan])
best = int(np.argmax(overlap_scan))
assert binary_overlap(z_talbot) < 0.95 and overlap_scan[best] < 0.99
cycles = {n: (1 - direction_cosine(n)) / (1 - c1) for n in (2, 3, 5, 7)}

# ---- partial coherence: explicit average over source points ----
nodes, node_weights = np.polynomial.legendre.leggauss(400)
node_weights = node_weights / 2


def source_contrast(half_width):
    sine = half_width * nodes
    kz0 = k * np.sqrt(1 - sine**2)
    kz_plus = k * np.sqrt(1 - (sine + s) ** 2)
    kz_minus = k * np.sqrt(1 - (sine - s) ** 2)
    fundamental = 0.5 * (np.exp(1j * (kz_plus - kz0) * z_talbot)
                         + np.exp(1j * (kz0 - kz_minus) * z_talbot))
    return abs(np.sum(node_weights * fundamental))


small_angle = 0.005
angle_formula = np.sinc(K * z_talbot * small_angle / c1 / np.pi)
angle_average = source_contrast(small_angle)
assert abs(angle_formula - angle_average) < 1e-4
angle_zero = np.pi * c1 / (K * z_talbot)
assert source_contrast(angle_zero) < 0.03
scanner_angle = 0.8 * 0.33 / 4  # rough: fill factor, image-side NA, reduction
scanner_contrast = source_contrast(scanner_angle)

# ---- partial coherence: explicit average over wavelength ----
bandwidth = 0.02


def band_contrast(image_number):
    lam = wavelength * (1 + 0.5 * bandwidth * nodes)
    axial = 2 * np.pi / lam * (1 - np.sqrt(1 - (lam / period) ** 2))
    return abs(np.sum(node_weights * np.cos(axial * image_number * z_talbot)))


band_average = {m: band_contrast(m) for m in (1, 10)}
band_formula = {m: np.sinc(m * bandwidth / c1) for m in (1, 10)}
for m in (1, 10):
    assert abs(band_average[m] - band_formula[m]) < 1e-3
    assert abs((1 - band_average[m]) / (1 - band_formula[m]) - 1) < 0.02


# ---- electric field in the plane of incidence ----
def in_plane_intensity(x, z):
    first = np.exp(1j * k * c1 * z)
    e_x = 0.5 * np.exp(1j * k * z) + 0.5 * c1 * np.cos(K * x) * first
    e_z = -0.5j * s * np.sin(K * x) * first
    return np.abs(e_x) ** 2 + np.abs(e_z) ** 2


x_fine = np.linspace(0, period, 201)
assert np.max(np.abs(in_plane_intensity(x_fine, 300.0)
                     - in_plane_intensity(x_fine, 300.0 + z_talbot))) < 1e-10
peak_ratio = in_plane_intensity(0.0, z_talbot) / cosine_grating(0.0) ** 2

# ---- other sizes ----
photon_energy = (constants.h * constants.c / (wavelength * 1e-9) / constants.e)
walk_first = z_talbot * s / c1
walk_third = z_talbot * 3 * s / direction_cosine(3)
first_evanescent = highest_order + 1
decay_length = 1 / (k * np.sqrt((first_evanescent * s) ** 2 - 1))
absorber = 60.0
absorber_slip = k * (1 - c1) * absorber

print(f"grating period p = {period:.1f} nm")
print(f"wavelength = {wavelength:.1f} nm")
print(f"photon energy = {photon_energy:.2f} eV")
print(f"s = wavelength/p = {s:.4f}")
print(f"s squared = {s**2:.6f}")
print(f"cosine of first order c1 = {c1:.7f}")
print(f"1 - c1 = {1 - c1:.7f}")
print(f"first-order angle = {np.degrees(np.arcsin(s)):.3f} deg")
print(f"p^2/wavelength = {period**2 / wavelength:.3f} nm")
print(f"exact z_T = {z_talbot:.3f} nm")
print(f"exact z_T = {z_talbot / 1000:.4f} um")
print(f"z_T from diffraction integral = {z_direct:.3f} nm")
print(f"paraxial 2p^2/wavelength = {z_paraxial:.3f} nm")
print(f"paraxial minus exact = {z_paraxial - z_talbot:.3f} nm")
print(f"half wavelength = {wavelength / 2:.3f} nm")
print(f"next term wavelength^3/(8p^2) = "
      f"{wavelength**3 / (8 * period**2):.4f} nm")
print(f"half-period plane z_T/2 = {z_talbot / 2:.3f} nm")
print(f"repeat error, exact distance = {error_exact:.1e}")
print(f"repeat error, paraxial distance = {error_paraxial:.1e}")
print(f"repeat error, half plane shifted p/2 = {error_half:.1e}")
print(f"highest propagating order = {highest_order}")
for n, value in cycles.items():
    print(f"order {n}: cycles over z_T = {value:.4f} (n^2 = {n * n})")
print(f"binary: order sum vs integral error = {binary_error:.1e}")
print(f"binary: field overlap at z_T = {binary_overlap(z_talbot):.3f}")
print(f"binary: best overlap, 1300-1600 nm = {overlap_scan[best]:.3f}")
print(f"binary: best plane = {z_scan[best]:.1f} nm")
print(f"source half-angle = {small_angle * 1e3:.1f} mrad")
print(f"  contrast factor, average = {angle_average:.4f}")
print(f"  contrast factor, formula = {angle_formula:.4f}")
print(f"half-angle of first zero = {angle_zero * 1e3:.1f} mrad")
print(f"scanner-like half-angle (rough) = {scanner_angle * 1e3:.0f} mrad")
print(f"  size of contrast factor (negative), slit source = {scanner_contrast:.3f}")
print(f"full bandwidth (rough) = {bandwidth * 100:.1f} %")
for m in (1, 10):
    print(f"  image {m}: average {band_average[m]:.5f}, "
          f"formula {band_formula[m]:.5f}")
print(f"edge walk-off, order 1 = {walk_first:.1f} nm")
print(f"edge walk-off, order 3 = {walk_third:.1f} nm")
print(f"in-plane polarization, cosine H_y, peak ratio = {peak_ratio:.4f}")
print(f"absorber thickness (rough) = {absorber:.0f} nm")
print(f"  order 0-1 phase slip across it = {absorber_slip:.3f} rad")
print(f"decay length of order {first_evanescent} = {decay_length:.2f} nm")
print("OK")
```

Output:

```
grating period p = 100.0 nm
wavelength = 13.5 nm
photon energy = 91.84 eV
s = wavelength/p = 0.1350
s squared = 0.018225
cosine of first order c1 = 0.9908456
1 - c1 = 0.0091544
first-order angle = 7.759 deg
p^2/wavelength = 740.741 nm
exact z_T = 1474.700 nm
exact z_T = 1.4747 um
z_T from diffraction integral = 1474.700 nm
paraxial 2p^2/wavelength = 1481.481 nm
paraxial minus exact = 6.781 nm
half wavelength = 6.750 nm
next term wavelength^3/(8p^2) = 0.0308 nm
half-period plane z_T/2 = 737.350 nm
repeat error, exact distance = 3.5e-14
repeat error, paraxial distance = 1.2e-02
repeat error, half plane shifted p/2 = 7.8e-15
highest propagating order = 7
order 2: cycles over z_T = 4.0570 (n^2 = 4)
order 3: cycles over z_T = 9.3598 (n^2 = 9)
order 5: cycles over z_T = 28.6400 (n^2 = 25)
order 7: cycles over z_T = 73.5089 (n^2 = 49)
binary: order sum vs integral error = 2.9e-04
binary: field overlap at z_T = 0.775
binary: best overlap, 1300-1600 nm = 0.950
binary: best plane = 1442.3 nm
source half-angle = 5.0 mrad
  contrast factor, average = 0.9640
  contrast factor, formula = 0.9640
half-angle of first zero = 33.6 mrad
scanner-like half-angle (rough) = 66 mrad
  size of contrast factor (negative), slit source = 0.016
full bandwidth (rough) = 2.0 %
  image 1: average 0.99933, formula 0.99933
  image 10: average 0.93432, formula 0.93432
edge walk-off, order 1 = 200.9 nm
edge walk-off, order 3 = 653.2 nm
in-plane polarization, cosine H_y, peak ratio = 0.9909
absorber thickness (rough) = 60 nm
  order 0-1 phase slip across it = 0.256 rad
decay length of order 8 = 5.27 nm
OK
```
